# Cubic splitting of 2P5/2 and the G, D, C lines of germanium: a numerical check

```python
"""
Result under test: the cubic term of the acceptor Hamiltonian splits 2P5/2 as
    E(Gamma8) = E0 + 2*delta*A,    E(Gamma7) = E0 - 4*delta*A,
    A = -(6/25) P11 - (sqrt(6)/25) P13 + (17/175) P33,
and leaves F = 3/2 levels unshifted in first order.
Symbols: gamma1, gamma2, gamma3 = Luttinger parameters;
mu = (4 gamma2 + 6 gamma3)/(5 gamma1), delta = (gamma3-gamma2)/gamma1;
P_LL' = integral p^4 F_L F_L' dp, with F_L the momentum radial functions;
R0 and a0 = effective Rydberg and radius with mass m0/gamma1.
Hole energies are counted upwards, hence bound levels are negative.
The full solver uses r^L exp(-alpha r^2) Y_LM times internal band states.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import gamma
from scipy import constants as const

# Unit-vector matrices between spherical harmonics
L_TOP = 10
harmonics = [(L, M) for L in range(L_TOP + 1) for M in range(-L, L + 1)]
position = {lm: i for i, lm in enumerate(harmonics)}
n_z = np.zeros((len(harmonics), len(harmonics)))
n_plus = np.zeros_like(n_z)
for (L, M), i in position.items():
    if L < L_TOP:
        j = position[(L + 1, M)]
        n_z[i, j] = n_z[j, i] = np.sqrt(
            ((L + 1)**2 - M**2) / ((2*L + 1)*(2*L + 3)))
        n_plus[position[(L + 1, M + 1)], i] = -np.sqrt(
            (L + M + 1)*(L + M + 2) / ((2*L + 1)*(2*L + 3)))
    if (L - 1, M + 1) in position:
        n_plus[position[(L - 1, M + 1)], i] = np.sqrt(
            (L - M)*(L - M - 1) / ((2*L - 1)*(2*L + 1)))
unit = [(n_plus + n_plus.T)/2, (n_plus - n_plus.T)/2j, n_z]
nn = [[unit[i] @ unit[j] for j in range(3)] for i in range(3)]
inside = L_TOP**2
assert np.allclose(sum(nn[i][i] for i in range(3))[:inside, :inside],
                   np.eye(inside), atol=1e-12)


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1)
    return [(raising + raising.T)/2, (raising - raising.T)/2j, np.diag(m)]


J = spin_matrices(1.5)
orbital = [np.kron(x, np.eye(2)) for x in spin_matrices(1)]
half_spin = [np.kron(np.eye(3), x) for x in spin_matrices(0.5)]
twice_m4 = np.rint(2*np.diag(J[2]).real).astype(int)
twice_m6 = np.rint(
    2*np.diag(orbital[2] + half_spin[2]).real).astype(int)
I_dot_s = sum(orbital[i] @ half_spin[i] for i in range(3))


def symmetric_product(ops, i, j):
    return (ops[i] @ ops[j] + ops[j] @ ops[i])/2


def luttinger_tensor(mu, delta, six_band=False):
    g2, g3 = mu/2 - 0.6*delta, mu/2 + 0.4*delta
    ops, factor, offset = (orbital, 6, 4) if six_band else (J, 2, 2.5)
    identity = np.eye(len(ops[0]))
    return np.array([[
        (i == j)*(1 + offset*g2)*identity
        - factor*(g2 if i == j else g3)*symmetric_product(ops, i, j)
        for j in range(3)] for i in range(3)])


identity4 = np.eye(4)
spherical_tensor = np.array([[
    (i == j)*1.25*identity4 - symmetric_product(J, i, j)
    for j in range(3)] for i in range(3)])
cubic_tensor = np.array([[
    (i == j)*(2*J[i] @ J[i] - 1.5*identity4)
    - 0.8*symmetric_product(J, i, j)
    for j in range(3)] for i in range(3)])


def angular_matrix(p, s, tensor):
    result = sum(nn[i][j][np.ix_(p, p)]*tensor[i, j][np.ix_(s, s)]
                 for i in range(3) for j in range(3))
    assert np.max(abs(result.imag)) < 1e-11
    return result.real


# Radial integrals of normalized Gaussian functions
def norm(L, alpha):
    return np.sqrt(2*(2*alpha)**(L + 1.5)/gamma(L + 1.5))


def norm_pair(L1, L2, alpha):
    return norm(L1, alpha)[:, None]*norm(L2, alpha)[None, :]


def overlap(L, alpha):
    total = alpha[:, None] + alpha[None, :]
    return norm_pair(L, L, alpha)*gamma(L + 1.5)/(2*total**(L + 1.5))


def coulomb(L, alpha):
    total = alpha[:, None] + alpha[None, :]
    return -norm_pair(L, L, alpha)*gamma(L + 1)/total**(L + 1)


def kinetic(L1, L2, alpha):
    a, b = alpha[:, None], alpha[None, :]
    power = (L1 + L2 + 5)/2
    width = (1/a + 1/b)/4
    sign = (-1)**(abs(L1 - L2)//2)
    return (sign*norm_pair(L1, L2, alpha)*(2*a)**(-L1 - 1.5)
            * (2*b)**(-L2 - 1.5)*gamma(power)/(2*width**power))


def radius_element(L1, L2, alpha):
    total = alpha[:, None] + alpha[None, :]
    power = (L1 + L2 + 4)/2
    return norm_pair(L1, L2, alpha)*gamma(power)/(2*total**power)


def solve(parity, twice_class, mu, delta, alpha, lmax,
          split_off=None, count=12):
    six = split_off is not None
    twice_m = twice_m6 if six else twice_m4
    states = [(position[(L, M)], s, L)
              for L in range(parity, lmax + 1, 2)
              for M in range(-L, L + 1) for s in range(len(twice_m))
              if (2*M + twice_m[s] - twice_class) % 8 == 0]
    p, s, L = np.array(states).T
    channels = list(range(parity, lmax + 1, 2))
    index = (L - parity)//2
    angular = angular_matrix(p, s, luttinger_tensor(mu, delta, six))
    kin = np.array([[kinetic(a, b, alpha) for b in channels]
                    for a in channels])
    over = np.array([overlap(a, alpha) for a in channels])
    attraction = np.array([coulomb(a, alpha) for a in channels])
    diagonal = np.eye(len(p))[:, :, None, None]
    H = angular[:, :, None, None]*kin[index[:, None], index[None, :]]
    H = H + diagonal*attraction[index][:, None]
    if six:
        band = (2*split_off/3)*(0.5*np.eye(6) - I_dot_s).real
        same = p[:, None] == p[None, :]
        H = H + ((same*band[np.ix_(s, s)])[:, :, None, None]
                 * over[index][:, None])
    S = diagonal*over[index][:, None]
    size = len(p)*len(alpha)
    H = H.transpose(0, 2, 1, 3).reshape(size, size)
    S = S.transpose(0, 2, 1, 3).reshape(size, size)
    energies, vectors = eigh((H + H.T)/2, (S + S.T)/2,
                             subset_by_index=[0, min(count, size) - 1])
    return dict(E=energies, V=vectors, S=S, p=p, s=s, L=L)


def odd_levels(mu, delta, alpha, lmax=7, split_off=None):
    first = solve(1, 1, mu, delta, alpha, lmax, split_off)
    second = solve(1, 5, mu, delta, alpha, lmax, split_off)
    gamma8, gamma7 = [], []
    for j, energy in enumerate(second['E'][:8]):
        i = int(np.argmin(abs(first['E'] - energy)))
        if abs(first['E'][i] - energy) < 1e-6:
            gamma8.append((i, j))
        else:
            gamma7.append(j)
    return first, second, gamma8, gamma7


def z_squared(ground, excited, number, alpha):
    g = ground['V'][:, 0].reshape(len(ground['p']), len(alpha))
    e = excited['V'][:, number].reshape(len(excited['p']), len(alpha))
    amplitude = 0.0
    for L1 in np.unique(ground['L']):
        for L2 in np.unique(excited['L']):
            if abs(L1 - L2) == 1:
                a = np.where(ground['L'] == L1)[0]
                b = np.where(excited['L'] == L2)[0]
                angle = (n_z[np.ix_(ground['p'][a], excited['p'][b])]
                         * (ground['s'][a][:, None]
                            == excited['s'][b][None, :]))
                radial = radius_element(int(L1), int(L2), alpha)
                amplitude += np.sum((angle.T @ g[a] @ radial)*e[b])
    return amplitude**2


def line_strengths(ground, odd, alpha):
    first, second, gamma8, gamma7 = odd
    s8 = [(z_squared(ground[0], first, i, alpha)
           + z_squared(ground[1], second, j, alpha))/2
          for i, j in gamma8[:3]]
    s7 = z_squared(ground[1], second, gamma7[0], alpha)/2
    return s8, s7


# Test the operator decomposition and the six-band projection
mu_test, delta_test = 0.63, 0.17
decomposed = mu_test*spherical_tensor + delta_test*cubic_tensor
for i in range(3):
    decomposed[i, i] += identity4
direction = np.array([0.36, 0.48, 0.80])
contract = lambda t: np.einsum('i,j,ijab->ab', direction, direction, t)
h4 = contract(luttinger_tensor(mu_test, delta_test))
assert np.allclose(h4, contract(decomposed), atol=1e-12)
so_values, so_vectors = eigh(I_dot_s)
upper = so_vectors[:, so_values > 0]
h6 = contract(luttinger_tensor(mu_test, delta_test, True))
assert np.allclose(np.linalg.eigvalsh(h4),
                   np.linalg.eigvalsh(upper.conj().T @ h6 @ upper))

# Test angular coefficients in explicitly constructed F=5/2 spaces
def five_half_space(L):
    angular = spin_matrices(L)
    F = [np.kron(angular[i], np.eye(4))
         + np.kron(np.eye(2*L + 1), J[i]) for i in range(3)]
    values, vectors = eigh(sum(x @ x for x in F).real)
    p = np.repeat([position[(L, M)] for M in range(L, -L - 1, -1)], 4)
    return vectors[:, abs(values - 35/4) < 1e-8], p


V1, p1 = five_half_space(1)
V3, p3 = five_half_space(3)
p13 = np.concatenate([p1, p3])
s13 = np.tile(np.arange(4), 10)
hc = angular_matrix(p13, s13, cubic_tensor)
hs = angular_matrix(p13, s13, spherical_tensor)
a11, a13, a33 = -6/25, -np.sqrt(6)/50, 17/175
b13 = -2*np.sqrt(6)/5
pattern = np.array([2, 2, 2, 2, -4, -4])
assert np.allclose(np.linalg.eigvalsh(V1.T @ hc[:12, :12] @ V1),
                   np.sort(a11*pattern), atol=1e-10)
assert np.allclose(np.linalg.eigvalsh(V3.T @ hc[12:, 12:] @ V3),
                   np.sort(a33*pattern), atol=1e-10)
cross_c = V1.T @ hc[:12, 12:] @ V3
cross_s = V1.T @ hs[:12, 12:] @ V3
assert np.allclose(np.linalg.eigvalsh(cross_c @ cross_s.T),
                   np.sort(a13*b13*pattern), atol=1e-10)
assert np.allclose(V1.T @ hs[:12, :12] @ V1, np.eye(6)/5)
assert np.allclose(V3.T @ hs[12:, 12:] @ V3, -np.eye(6)/5)
assert np.allclose(cross_s @ cross_s.T, b13**2*np.eye(6))

# Test the off-diagonal kinetic integral by real-space quadrature
pair = np.array([0.4, 0.9])
nodes, weights = np.polynomial.hermite.hermgauss(8)
scale = np.sqrt(pair.sum())
x, y, z = np.meshgrid(nodes/scale, nodes/scale, nodes/scale,
                      indexing='ij')
r2 = x*x + y*y + z*z
d1 = np.sqrt(3/(4*np.pi))*(1 - 2*pair[0]*z*z)
d3 = np.sqrt(7/(16*np.pi))*(
    9*z*z - 3*r2 - 10*pair[1]*z**4 + 6*pair[1]*z*z*r2)
direct = np.einsum('i,j,k,ijk->', weights, weights, weights, d1*d3)
direct *= norm(1, pair)[0]*norm(3, pair)[1]/scale**3
formula = (kinetic(1, 3, pair)[0, 1]
           * nn[2][2][position[(1, 0)], position[(3, 0)]])
assert abs(direct - formula) < 1e-10

# Germanium: rough typical input values; observed lines are those of boron
gamma1, gamma2, gamma3, epsilon = 13.4, 4.2, 5.7, 15.4
split_off_meV = 290.0
observed_rough = np.array([6.2, 7.9, 8.7])
mu = (4*gamma2 + 6*gamma3)/(5*gamma1)
delta = (gamma3 - gamma2)/gamma1
rydberg_meV = const.physical_constants[
    'Rydberg constant times hc in eV'][0]*1000
R0 = rydberg_meV/(gamma1*epsilon**2)
a0 = const.physical_constants['Bohr radius'][0]*1e9*gamma1*epsilon
alpha = np.geomspace(0.004, 60, 14)
assert abs(solve(0, 1, 0, 0, alpha, 0)['E'][0] + 1) < 1e-3
assert abs(solve(1, 1, 0, 0, alpha, 1)['E'][0] + 0.25) < 1e-3

# Spherical two-channel state and first-order formula
P_operator = [[kinetic(a, b, alpha) for b in (1, 3)] for a in (1, 3)]
factors = np.array([[1 + mu/5, mu*b13], [mu*b13, 1 - mu/5]])
H2 = np.block([[factors[i, j]*P_operator[i][j]
                + (coulomb(2*i + 1, alpha) if i == j else 0)
                for j in range(2)] for i in range(2)])
S1, S3 = overlap(1, alpha), overlap(3, alpha)
zero = np.zeros_like(S1)
S2 = np.block([[S1, zero], [zero, S3]])
energies2, vectors2 = eigh(H2, S2)
E_spherical = energies2[0]
f1, f3 = vectors2[:len(alpha), 0], vectors2[len(alpha):, 0]
P11 = f1 @ P_operator[0][0] @ f1
P13 = f1 @ P_operator[0][1] @ f3
P33 = f3 @ P_operator[1][1] @ f3
weight_L3 = f3 @ S3 @ f3
A = -6/25*P11 - np.sqrt(6)/25*P13 + 17/175*P33

# Finite differences of the complete Hamiltonian
step = 1e-3
plus = odd_levels(mu, step, alpha)
minus = odd_levels(mu, -step, alpha)
energy8 = lambda data, k: data[0]['E'][data[2][k][0]]
energy7 = lambda data: data[1]['E'][data[3][0]]
slope8 = (energy8(plus, 1) - energy8(minus, 1))/(2*step)
slope7 = (energy7(plus) - energy7(minus))/(2*step)
slope_G = (energy8(plus, 0) - energy8(minus, 0))/(2*step)
assert abs(slope8 - 2*A) < 2e-3*abs(A)
assert abs(slope7 + 4*A) < 2e-3*abs(A)
assert abs(slope_G) < 1e-3
assert A < 0
ground_plus = [solve(0, c, mu, step, alpha, 6, count=3) for c in (1, 5)]
ground_minus = [solve(0, c, mu, -step, alpha, 6, count=3) for c in (1, 5)]
slope_S = (ground_plus[0]['E'][0] - ground_minus[0]['E'][0])/(2*step)
assert abs(slope_S) < 1e-3
strength_plus = line_strengths(ground_plus, plus, alpha)
strength_minus = line_strengths(ground_minus, minus, alpha)
strength_ratio = ((strength_plus[0][1] + strength_minus[0][1])
                  / (strength_plus[1] + strength_minus[1]))
assert abs(strength_ratio - 2) < 0.01

# Spherical levels: multiplicities identify F without using delta
sphere1 = solve(1, 1, mu, 0, alpha, 7)
sphere5 = solve(1, 5, mu, 0, alpha, 7)
twice_F = []
for energy in sphere1['E'][:3]:
    counts = tuple(int(np.sum(abs(data['E'] - energy) < 1e-6))
                   for data in (sphere1, sphere5))
    twice_F.append({(1, 0): 1, (1, 1): 3, (1, 2): 5,
                    (2, 2): 7}.get(counts, -1))
assert twice_F[:2] == [3, 5]
assert abs(sphere1['E'][1] - E_spherical) < 1e-7

# Full cubic levels and comparison with the observed spacings
full = odd_levels(mu, delta, alpha)
ground = [solve(0, c, mu, delta, alpha, 6, count=3) for c in (1, 5)]
assert abs(ground[0]['E'][0] - ground[1]['E'][0]) < 1e-6
E_ground = ground[0]['E'][0]
E_full = np.array([energy8(full, 0), energy8(full, 1), energy7(full)])
E_third8 = energy8(full, 2)
first_order = np.array([sphere1['E'][0], E_spherical + 2*delta*A,
                        E_spherical - 4*delta*A])
assert np.all(np.diff(first_order) > 0)
assert np.all(np.diff(E_full) > 0)
spacing = np.diff(E_full)*R0
assert np.all(abs(spacing - np.diff(observed_rough)) < 0.3)
composition = (sphere1['V'][:, :3].T @ sphere1['S'] @
               full[0]['V'][:, [full[2][k][0] for k in range(3)]])**2
s8, s7 = line_strengths(ground, full, alpha)
oscillator = np.array([s8[0], s8[1], s7])*(E_full - E_ground)
oscillator_third = s8[2]*(E_third8 - E_ground)

# Basis convergence and the neglected split-off band
large_alpha = np.geomspace(0.003, 100, 17)
large = odd_levels(mu, delta, large_alpha, lmax=9)
E_large = np.array([energy8(large, 0), energy8(large, 1), energy7(large)])
basis_shift = np.max(abs(E_large - E_full))*R0
third_shift = abs(energy8(large, 2) - E_third8)*R0
large_ground = solve(0, 1, mu, delta, large_alpha, 8, count=3)
ground_shift = abs(large_ground['E'][0] - E_ground)*R0
assert basis_shift < 0.03 and ground_shift < 0.05
six = odd_levels(mu, delta, alpha, split_off=split_off_meV/R0)
E_six = np.array([energy8(six, 0), energy8(six, 1), energy7(six)])
six_ground = solve(0, 1, mu, delta, alpha, 6,
                   split_off=split_off_meV/R0, count=3)

# Thermal population, and reference scales (not limits) of field and density
kT = const.k*10/const.e*1000
thermal_ratio = np.exp(-(E_full[0] - E_ground)*R0/kT)
field = spacing[1]*1e-3/(a0*1e-7)
density = 1/(10*a0*1e-7)**3


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


for name, value in [('gamma1 (rough)', gamma1), ('gamma2 (rough)', gamma2),
                    ('gamma3 (rough)', gamma3),
                    ('relative permittivity (rough)', epsilon),
                    ('mu', mu), ('delta', delta)]:
    show(name, value)
show('R0', R0, 'meV')
show('a0', a0, 'nm')
show('P11', P11, '1/a0^2')
show('P13', P13, '1/a0^2')
show('P33', P33, '1/a0^2')
show('L=3 weight in 2P5/2', weight_L3)
show('A', A, 'R0')
show('Gamma8 slope, full solver', slope8, 'R0')
show('Gamma7 slope, full solver', slope7, 'R0')
print(f'2P3/2 and 1S3/2 slopes: {slope_G:.1e}, {slope_S:.1e} R0')
show('Gamma8/Gamma7 strength ratio near delta=0', strength_ratio)
for k in range(3):
    print(f'spherical odd level {k+1}: F={twice_F[k]}/2, '
          f'binding {-sphere1["E"][k]*R0:.3f} meV')
for k, name in enumerate(['G: 2P3/2 Gamma8', 'D: 2P5/2 Gamma8',
                          'C: 2P5/2 Gamma7']):
    print(f'{name}, binding first/full: {-first_order[k]*R0:.3f} / '
          f'{-E_full[k]*R0:.3f} meV')
print(f'third Gamma8 binding: {-E_third8*R0:.3f} meV')
print(f'ground binding, full cubic: {-E_ground*R0:.3f} meV')
for k in range(3):
    print(f'Gamma8 level {k+1}, weights on spherical 1,2,3: '
          + ', '.join(f'{x:.3f}' for x in composition[:, k]))
for name, values in [('first-order', np.diff(first_order)*R0),
                     ('full', spacing),
                     ('rough observed', np.diff(observed_rough))]:
    print(f'{name} spacings D-G, C-D: {values[0]:.2f}, {values[1]:.2f} meV')
print('rough observed G, D, C positions: '
      + ', '.join(f'{x:.1f}' for x in observed_rough) + ' meV')
print('calculated G, D, C positions: '
      + ', '.join(f'{x:.2f}' for x in (E_full-E_ground)*R0) + ' meV')
print('G, D, C strengths relative to D: '
      + ', '.join(f'{x:.3f}' for x in oscillator/oscillator[1]))
show('third Gamma8 strength relative to D', oscillator_third/oscillator[1])
print(f'largest G, D, C basis shift: {basis_shift:.5f} meV')
print(f'third Gamma8 basis shift: {third_shift:.5f} meV')
print(f'ground basis shift: {ground_shift:.5f} meV')
show('split-off energy (rough)', split_off_meV, 'meV')
print('split-off shifts of G, D, C final energies: '
      + ', '.join(f'{x:.4f}' for x in (E_six-E_full)*R0) + ' meV')
print(f'split-off shift of ground energy (not converged in this basis): '
      f'{(six_ground["E"][0]-E_ground)*R0:.4f} meV')
show('kT at 10 K', kT, 'meV')
show('2P3/2 to 1S3/2 population ratio at 10 K', thermal_ratio, digits=2)
show('field with e*field*a0 equal to C-D spacing', field, 'V/cm', 3)
show('density for one acceptor per cube of side 10 a0', density, 'cm^-3', 3)
print('tests ok')
```

Running it gives:

```
gamma1 (rough): 13.4
gamma2 (rough): 4.2
gamma3 (rough): 5.7
relative permittivity (rough): 15.4
mu: 0.7612
delta: 0.1119
R0: 4.281 meV
a0: 10.92 nm
P11: 1.096 1/a0^2
P13: 1.064 1/a0^2
P33: 1.043 1/a0^2
L=3 weight in 2P5/2: 0.4349
A: -0.266 R0
Gamma8 slope, full solver: -0.5319 R0
Gamma7 slope, full solver: 1.064 R0
2P3/2 and 1S3/2 slopes: 7.3e-06, 9.7e-06 R0
Gamma8/Gamma7 strength ratio near delta=0: 2
spherical odd level 1: F=3/2, binding 4.108 meV
spherical odd level 2: F=5/2, binding 2.401 meV
spherical odd level 3: F=3/2, binding 1.857 meV
G: 2P3/2 Gamma8, binding first/full: 4.108 / 4.471 meV
D: 2P5/2 Gamma8, binding first/full: 2.656 / 2.816 meV
C: 2P5/2 Gamma7, binding first/full: 1.891 / 2.083 meV
third Gamma8 binding: 2.057 meV
ground binding, full cubic: 10.119 meV
Gamma8 level 1, weights on spherical 1,2,3: 0.936, 0.014, 0.006
Gamma8 level 2, weights on spherical 1,2,3: 0.015, 0.911, 0.003
Gamma8 level 3, weights on spherical 1,2,3: 0.012, 0.009, 0.896
first-order spacings D-G, C-D: 1.45, 0.76 meV
full spacings D-G, C-D: 1.66, 0.73 meV
rough observed spacings D-G, C-D: 1.70, 0.80 meV
rough observed G, D, C positions: 6.2, 7.9, 8.7 meV
calculated G, D, C positions: 5.65, 7.30, 8.04 meV
G, D, C strengths relative to D: 0.031, 1.000, 0.583
third Gamma8 strength relative to D: 0.08419
largest G, D, C basis shift: 0.00198 meV
third Gamma8 basis shift: 0.00226 meV
ground basis shift: 0.01328 meV
split-off energy (rough): 290 meV
split-off shifts of G, D, C final energies: -0.0540, -0.0297, -0.0047 meV
split-off shift of ground energy (not converged in this basis): -0.4820 meV
kT at 10 K: 0.8617 meV
2P3/2 to 1S3/2 population ratio at 10 K: 0.0014
field with e*field*a0 equal to C-D spacing: 671 V/cm
density for one acceptor per cube of side 10 a0: 7.68e+14 cm^-3
tests ok
```
